\section*{Why GaAs electrons reach the L valleys quickly and return slowly}

\section{Two reservoirs at one energy}

Take an electron in the conduction band of GaAs with energy $E$ above the bottom of the central $\Gamma$ valley, high enough that states at the same energy exist in the four $L$ valleys. Suppose for the moment that a collision can move it between $\Gamma$ and $L$ without changing its energy. If the coupling is the same for every pair of states, the rate of a jump is proportional to the density of states into which it leads:
\begin{equation}
W_{\Gamma L}=c\,G_L(E),\qquad W_{L\Gamma}=c\,G_\Gamma(E),\qquad
\frac{W_{\Gamma L}}{W_{L\Gamma}}=\frac{G_L(E)}{G_\Gamma(E)} .
\end{equation}
Here $G$ counts all valleys of one kind, for one spin. The probability $P_L$ of finding the electron in $L$ obeys $\dot P_L=W_{\Gamma L}(1-P_L)-W_{L\Gamma}P_L$. With $P_L(0)=0$ the solution is
\begin{equation}
P_L(t)=\frac{W_{\Gamma L}}{W_{\Gamma L}+W_{L\Gamma}}
\left[1-e^{-(W_{\Gamma L}+W_{L\Gamma})t}\right].
\end{equation}
For the example below, $G_L/G_\Gamma=8.43$, so $P_L$ rises to $8.43/9.43=0.89$ and stays there.

This case shows two things. The asymmetry between the jumps comes from the number of final states, not from a weaker coupling on the way back. And at fixed energy the population never returns: electrons do jump back, but they are replaced. A lasting return requires energy loss. The contributions to be weighed are therefore the final densities of states, the phonon energy, cooling inside $L$, and repeated transfer.

\section{The rate of one intervalley jump}

The phonons that connect $\Gamma$ and $L$ have wavevectors near the zone boundary. I take one frequency $\omega$ for them and an interaction energy $D\,u$, where $u$ is the lattice displacement and $D$ a constant coupling. In a crystal of volume $V$ and mass density $\rho$,
\begin{equation}
u(\mathbf r)=\sum_{\mathbf q}\sqrt{\frac{\hbar}{2\rho V\omega}}
\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).
\end{equation}
Removing a phonon from a mode with $N$ quanta gives a factor $\sqrt N$, and adding one gives $\sqrt{N+1}$. The squared matrix element is thus $\hbar D^2/(2\rho V\omega)$ times $N$ for absorption or $N+1$ for emission. Crystal momentum assigns one $\mathbf q$ to each final wavevector $\mathbf k'$, so the sum over phonons is a sum over final electron states. The interaction conserves spin, so only one spin is counted. With $g$ the density of states per volume, spin and valley, and $Z$ the number of final valleys, the golden rule for emission gives
\begin{align}
W_{\rm em}&=\frac{2\pi}{\hbar}\,\frac{\hbar D^2}{2\rho V\omega}\,(N+1)\,Z V g(E-\hbar\omega)\nonumber\\
&=C\,(N+1)\,Z\,g(E-\hbar\omega),\qquad C=\frac{\pi D^2}{\rho\omega}.
\end{align}
Absorption replaces $N+1$ by $N$ and $E-\hbar\omega$ by $E+\hbar\omega$. The argument of $g$ is total energy from the $\Gamma$ bottom; for $L$ the kinetic energy is $\varepsilon=E-\Delta$, where $\Delta$ is the height of the $L$ minima. The constant $C$ is the same in both directions.

\section{Contribution of the final densities of states}

The $\Gamma$ band is taken as isotropic and nonparabolic, $E(1+\alpha E)=\hbar^2k^2/2m_\Gamma$. Differentiation gives $(1+2\alpha E)\,dE=\hbar^2k\,dk/m_\Gamma$, and therefore
\begin{equation}
g_\Gamma=\frac{4\pi k^2}{8\pi^3}\frac{dk}{dE}
=\frac{m_\Gamma k(1+2\alpha E)}{2\pi^2\hbar^2},\qquad
k=\frac{\sqrt{2m_\Gamma E(1+\alpha E)}}{\hbar}.
\end{equation}
An $L$ valley is an ellipsoid with masses $m_l,m_t,m_t$. Setting $k_i=\sqrt{m_i/m_L}\,\kappa_i$ turns its energy into $\hbar^2\kappa^2/2m_L$. The volume element is unchanged if $m_l m_t^2=m_L^3$. Hence $m_L=(m_lm_t^2)^{1/3}$ and, with a parabolic band, $g_L=m_L^{3/2}\sqrt{2\varepsilon}/(2\pi^2\hbar^3)$. Division gives
\begin{equation}
\frac{4g_L}{g_\Gamma}=4\left(\frac{m_L}{m_\Gamma}\right)^{3/2}
\sqrt{\frac{E-\Delta}{E}}\;
\frac{1}{\sqrt{1+\alpha E}\,(1+2\alpha E)} .
\end{equation}

The example uses rough typical values for GaAs: $m_\Gamma=0.063\,m_0$, $\alpha=0.64$ eV$^{-1}$, $m_l=1.9\,m_0$, $m_t=0.075\,m_0$ and $\Delta=0.290$ eV. The electron starts at $E_0=0.4225$ eV, or $132.5$ meV above the $L$ minima. Then $m_L=0.2203\,m_0$, and the three factors give
\begin{equation}
26.15\times0.560\times\frac{1}{1.737}=8.43 .
\end{equation}
The valley number and masses alone would overstate the asymmetry threefold. The $L$ electron is near its band bottom, where states are few, while the $\Gamma$ electron is high in a band whose density of states is raised by nonparabolicity.

The intervalley phonon energy is set to $30$ meV, the coupling to $D=7\times10^8$ eV/cm $=1.122\times10^{-8}$ J/m, and the density to $5.32$ g/cm$^3$. With $\omega=4.56\times10^{13}$ s$^{-1}$,
\begin{equation}
C=\frac{\pi(1.122\times10^{-8})^2}{5320\times4.56\times10^{13}}\ {\rm J\,m^3/s}
=10.2\ {\rm eV\,nm^3/ps}.
\end{equation}
At $E_0$ the four $L$ valleys have $0.5127$ states per eV\,nm$^3$. Emission ends at $\varepsilon=102.5$ meV, where this number is multiplied by $\sqrt{102.5/132.5}$ and becomes $0.451$. Absorption ends at $162.5$ meV, with $0.568$. At $300$ K, $N=0.456$, so
\begin{equation}
W_{\Gamma L}\simeq10.2\,(1.456\times0.451+0.456\times0.568)\ {\rm ps^{-1}}
\simeq 9.3\ {\rm ps^{-1}},
\end{equation}
a time of $107$ fs. An electron of the same total energy in $L$ jumps to $\Gamma$ at $1.14$ ps$^{-1}$, in $0.88$ ps. The separation into a tenth of a picosecond and a picosecond is present before any cooling in $L$.

To isolate this contribution, replace the four $L$ valleys by one parabolic valley of mass $m_\Gamma$ at the same height, with $D$ and the phonons unchanged. The outward time becomes $2.81$ ps, longer by the factor $26$. In the full population calculation described below, the peak share in $L$ then falls from $0.779$ to $0.098$: the electron cools within $\Gamma$ before it can transfer.

\section{Contribution of the phonon energy}

The phonon energy treats the two directions differently. Emission from $\Gamma$ to $L$ requires
\begin{equation}
E>\Delta+\hbar\omega=0.32\ {\rm eV},
\end{equation}
and absorption requires $E>\Delta-\hbar\omega=0.26$ eV. In the reverse direction an electron at the very bottom of $L$ can emit a phonon and arrive in $\Gamma$ at $0.26$ eV, far above the band edge. Cooling in $L$ therefore does not trap the electron by closing the way back.

How much does cooling slow the single return? Hold the lattice at $300$ K and vary the electron energy in $L$. The rate is $1.142$ ps$^{-1}$ at total energy $E_0$, $0.901$ ps$^{-1}$ averaged over a thermal distribution in $L$, and $0.811$ ps$^{-1}$ at $2.5$ meV above the $L$ bottom. Thermalization lowers the rate by $21\%$, and complete cooling of the electron lowers it by $29\%$, both relative to the hot value. The reduction is moderate because the final $\Gamma$ states lie some $0.3$ eV up the band, where $g_\Gamma$ varies slowly.

Cooling the lattice is a separate matter. At $10$ K, $N$ is negligible and spontaneous emission alone gives $0.405$ ps$^{-1}$ from near the $L$ bottom. At $300$ K emission contributes $1.456\times0.405=0.590$ ps$^{-1}$, and absorption the remaining $0.221$ ps$^{-1}$.

The cold lattice is a transparent limit. An electron that has reached the $L$ bottom returns to $\Gamma$ near $0.26$ eV. It is below the emission threshold, and there are no phonons to absorb. It cannot transfer again, so its first return is final, after a mean time of $1/0.405=2.47$ ps from $2.5$ meV above the bottom ($2.49$ ps from the bottom itself).

\section{Contribution of cooling inside each valley}

Two processes cool the $L$ electrons. One is scattering between equivalent $L$ valleys. It has the same form as above, with three final valleys, a $30$ meV phonon and a coupling here set to $10^9$ eV/cm. The other is polar optical scattering within a valley, which also cools $\Gamma$ electrons.

The polar coupling follows from the dielectric constants. Let fixed electrons at $\mathbf r_1$ and $\mathbf r_2$ couple to modes of frequency $\Omega$ with strength $M_q$. Completing the square in the oscillator variables lowers the energy by $\sum_{\mathbf q}|M_q|^2|e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}|^2/\hbar\Omega$. Its cross term is the interaction carried by the lattice. This must equal the Coulomb energy with the static constant $\kappa_0$ minus that with the high-frequency constant $\kappa_\infty$. Comparing the coefficients of $\cos[\mathbf q\cdot(\mathbf r_1-\mathbf r_2)]$,
\begin{equation}
\frac{2|M_q|^2}{\hbar\Omega}=\frac{e^2}{\epsilon_0Vq^2}
\left(\frac1{\kappa_\infty}-\frac1{\kappa_0}\right),
\qquad |M_q|^2=\frac{A}{Vq^2},
\end{equation}
with $A=(e^2\hbar\Omega/2\epsilon_0)(1/\kappa_\infty-1/\kappa_0)$. For an isotropic band the golden rule needs the mean of $1/q^2$ over the angle between $\mathbf k$ and $\mathbf k'$:
\begin{equation}
\frac12\int_{-1}^{1}\frac{d\mu}{k^2+k'^2-2kk'\mu}
=\frac{1}{2kk'}\ln\left|\frac{k+k'}{k-k'}\right| .
\end{equation}
With $N_\Omega$ the polar phonon number, the emission rate is
\begin{equation}
W_{\rm pol}=\frac{2\pi}{\hbar}A\,(N_\Omega+1)\,g(E-\hbar\Omega)\,
\frac{1}{2kk'}\ln\left|\frac{k+k'}{k-k'}\right| ,
\end{equation}
and absorption has $N_\Omega$ and $g(E+\hbar\Omega)$. The overlap of the cell-periodic functions is set to one.

With $\hbar\Omega=35$ meV, $\kappa_0=12.9$ and $\kappa_\infty=10.9$, the total polar rate in $\Gamma$ at $E_0$ is $8.99$ ps$^{-1}$. It competes evenly with transfer: the first collision leads to $L$ with probability $9.32/(9.32+8.99)=0.51$. A polar emission does not end the chance of transfer, however. Three successive emissions are needed to bring the electron from $0.4225$ to $0.3175$ eV, just below the emission threshold.

In $L$, start an electron at $\varepsilon=102.5$ meV, where it arrives after emission from $E_0$, and switch off its exchange with $\Gamma$. Its mean energy relaxes towards the thermal value $\tfrac32k_BT=38.8$ meV ($38.6$ meV on the $5$ meV energy ladder used for the numbers here), with the excess falling to $1/e$ in $0.14$ ps. This is eight times shorter than the thermal return time of $1.11$ ps. Most electrons therefore return from a nearly thermal distribution.

\section{Contribution of repeated transfer}

A return to $\Gamma$ is not final if the electron is soon scattered back into $L$. Let $p(E)$ be the probability that a $\Gamma$ electron at $E$ enters $L$ before it has cooled below $0.15$ eV. That limit is well below the transfer thresholds, and electrons beneath it are counted as returned. The next collision either transfers the electron or shifts it by one polar phonon, so
\begin{equation}
p(E)=\frac{W_{\Gamma L}+W_{\rm pol}^{-}\,p(E-\hbar\Omega)+W_{\rm pol}^{+}\,p(E+\hbar\Omega)}
{W_{\Gamma L}+W_{\rm pol}^{-}+W_{\rm pol}^{+}} ,
\end{equation}
where the superscripts denote emission and absorption, all rates are taken at $E$, and $p=0$ below $0.15$ eV. Averaging over the energies at which electrons arrive from $L$ gives
\begin{equation}
p_{\rm hot}=0.918,\qquad p_{\rm th}=0.467,
\end{equation}
for an $L$ electron at total energy $E_0$ and for a thermal one. This is where cooling matters most. A hot electron that jumps back almost always transfers again; a thermal one does so in about half the cases.

If each stay in $L$ lasts $1/\langle W_{L\Gamma}\rangle$ on average and each return fails with the same probability $p$, the mean number of stays is $1+p+p^2+\dots=1/(1-p)$. The total time in $L$ is
\begin{equation}
T_L\simeq\frac{1}{\langle W_{L\Gamma}\rangle(1-p_{\rm th})}
=\frac{1.11\ {\rm ps}}{0.533}=2.08\ {\rm ps}.
\end{equation}
The estimate assumes that the electron is thermal in $L$ before each return. Solving the escape problem with all energies resolved, from a thermal start, gives $2.09$ ps. This is close to the cold-lattice time of $2.47$ ps although the single return is more than twice as fast: at $300$ K, repeated transfers use up most of the gain.

Cooling in $L$ thus acts in two opposite ways. It lengthens the single stay, from $0.88$ to $1.11$ ps, and it reduces the number of stays. The net effect is seen by switching off both cooling processes in $L$ while keeping intervalley transfer and cooling in $\Gamma$. For an electron starting in $L$ at $E_0$, the total stay then rises from $2.22$ to $3.76$ ps. In this model, cooling in $L$ shortens the time spent there. Were the electron to keep its initial energy at every return, the stay would be $0.88/(1-0.918)\simeq11$ ps. The actual $3.76$ ps is shorter because energy is still lost in $\Gamma$ and in the intervalley jumps.

\section{The populations in time}

All these processes together form a master equation for the occupation $P_i$ of each valley and energy:
\begin{equation}
\frac{dP_i}{dt}=\sum_j\left(W_{j\to i}P_j-W_{i\to j}P_i\right).
\end{equation}
Its long-time limit follows from the rates themselves. Put $w_i=Z_ig_ie^{-E_i/k_BT}$ and let $j$ lie one intervalley phonon below $i$. Then
\begin{align}
w_iW_{i\to j}&=C(N+1)Z_ig_iZ_jg_j\,e^{-E_i/k_BT},\nonumber\\
w_jW_{j\to i}&=C\,N\,Z_ig_iZ_jg_j\,e^{-E_i/k_BT}e^{\hbar\omega/k_BT}.
\end{align}
They are equal because $N+1=Ne^{\hbar\omega/k_BT}$. For jumps among the $L$ valleys, $Z_j$ becomes $3$ in both lines. The polar rates balance likewise, since their angular factor is symmetric in $k$ and $k'$. The populations therefore become proportional to $w_i$, which at $300$ K gives an $L$ to $\Gamma$ ratio of $3.3\times10^{-4}$. The large density of states in $L$ favours $L$ at high energy, but the Boltzmann factor wins in equilibrium.

Starting in $\Gamma$ at $E_0$, the $L$ share is $0.558$ after $0.1$ ps and peaks at $0.779$ after $0.34$ ps. It is $0.613$ at $1$ ps, $0.395$ at $2$ ps and $0.107$ at $5$ ps. From the peak it takes a further $2.40$ ps to fall to $1/e$ of the peak value. A stochastic simulation of $4000$ electrons with the same rates gives $0.623$ at $1$ ps. The difference of $0.010$ is little more than one standard deviation of the sampling, which is about $0.008$.

The short time out and the long time back are thus of different kinds. The $107$ fs is the inverse rate of a single jump. The $2.4$ ps describes a population and contains repeated jumps. Comparing single jumps, $107$ fs against $1.11$ ps, gives a ratio of $10$; repeated transfer roughly doubles the time in $L$ beyond that.

\section{Weight of what was left out}

The largest uncertainty is $D$. With $5\times10^8$ eV/cm the outward time is $210$ fs and the fall time $3.70$ ps; with $10^9$ eV/cm they are $53$ fs and $1.61$ ps. The outward time scales as $D^{-2}$. The fall time varies less, because a stronger coupling also raises the probability of repeated transfer.

Corrections to the bands are smaller. If transfer acts only through the $s$-like part of the $\Gamma$ state, estimated as $(1+\alpha E)/(1+2\alpha E)$, the rates are multiplied by $0.825$ at $E_0$ and $0.865$ at the energy of the $L$ bottom. The single-jump times become about $130$ fs and $1.3$ ps, and the fall time rises to $2.62$ ps. A nonparabolicity of $0.5$ eV$^{-1}$ in $L$ would raise its density of states at $E_0$ by $17\%$. This, the $s$-like factor and the cell-function overlap in polar scattering within $\Gamma$ together give a fall time of $2.75$ ps. Raising or lowering $\Delta$ by $20$ meV gives $2.28$ or $2.53$ ps. The anisotropic $L$ mass reduces polar scattering there by a factor $0.816$, evaluated for a step from $100$ to $65$ meV; applied to all steps, it leaves the fall time at $2.41$ ps. Three $X$ valleys at $0.48$ eV, with masses $1.3$ and $0.23\,m_0$ and couplings of $10^9$ eV/cm to $\Gamma$ and among themselves and $5\times10^8$ eV/cm to $L$, also give $2.41$ ps. At higher starting energies direct transfer to $X$ opens and this conclusion need not hold.

The golden rule assumes sharp energies. The collision rate in $\Gamma$ at $E_0$ implies a broadening of $12$ meV, and the $L$ states reached from there, which collide faster, are broadened by about $20$ meV. Both are small beside the $132.5$ meV excess but not beside the $30$ meV that sets the thresholds, which are therefore blurred.

At an electron density of $10^{16}$ cm$^{-3}$ the ratio to the effective density of states in $\Gamma$ is $0.025$, so Pauli blocking is weak. Phonon heating is less negligible. If all the electron energy went into polar phonons, spread evenly over the modes with $q<k/2$, and none decayed, each mode would gain $0.068$ quanta, a fifth of the thermal $0.348$. Polar emission favours small $q$, however, so the gain is uneven: near $q\approx0.06$--$0.07$ nm$^{-1}$, just above the smallest wavevector that emission allows, it reaches about one quantum per mode if none decay, three times the thermal number. The even spread therefore understates the heating of these modes, and the fixed phonon numbers used here are an approximation already at this density. Denser plasmas need the phonon populations as variables, and also electron--electron scattering, which is not sized here.

Measurements on bulk GaAs give outward times of roughly $100$ fs and return times of a few picoseconds, the same scales as found here; the parameters are ordinary for the material, with $D$ the least certain. Real devices break two assumptions. Their lattice is often hot: at $400$ K, with band parameters held fixed, the fall time rises from $2.40$ to $2.79$ ps, even though each single return becomes faster. They also work in a field, which reheats $\Gamma$ electrons and can sustain the $L$ population. The fall time found here is therefore not the response time of a transferred-electron device; that shift has not been computed. The full set of values is in the numerical output.

\section*{Computed values}
\begin{verbatim}
Gamma mass 0.063 m0, nonparabolicity 0.64 1/eV
L masses 1.9, 0.075 m0; DOS mass 0.2203 m0
L minima above Gamma: 0.290 eV; start E0 = 0.4225 eV
phonons: intervalley 30 meV, polar 35 meV
couplings: GL 7.0e+08, LL 1.0e+09 eV/cm
mass density 5.32 g/cm3; dielectric 12.9, 10.9
phonon numbers at 300 K: 0.456 (IV), 0.348 (polar)
DOS at E0, per spin: four L 0.5127, Gamma 0.0608 1/(eV nm3)
DOS ratio L/Gamma at E0: 8.43
  valley-mass factor 26.15, root factor 0.560
  Gamma nonparabolic factor 1.737
Gamma->L emission 6.68 1/ps
Gamma->L absorption 2.64 1/ps
Gamma->L total 9.32 1/ps, time 107 fs
polar rate in Gamma at E0: 8.99 1/ps
L->Gamma at total energy E0: 1.142 1/ps, 0.88 ps
L->Gamma, thermal L: 0.901 1/ps, 1.11 ps
L->Gamma, L bottom, 300 K: 0.811 1/ps, 1.23 ps
L->Gamma, L bottom, 10 K: 0.405 1/ps, 2.47 ps
rate ratio out/thermal back: 10.3
L cooling: start 102.5 meV, thermal mean 38.6 meV
L cooling time (1/e of excess): 0.14 ps
energy counted as returned: below 0.15 eV in Gamma
re-transfer probability: hot L 0.918, thermal L 0.467
stay in L from thermal: solved 2.09, formula 2.08 ps
stay in L from hot start: 2.22 ps
same, cooling in L switched off: 3.76 ps
L share peak 0.779 at 0.34 ps
fall to 1/e of peak after a further 2.40 ps
  L share at 0.1 ps: 0.558
  L share at 0.5 ps: 0.754
  L share at 1.0 ps: 0.613
  L share at 2.0 ps: 0.395
  L share at 5.0 ps: 0.107
stochastic L share at 1 ps: 0.623 (4000 electrons)
equilibrium L/Gamma ratio at 300 K: 3.3e-04
one light L valley: transfer 2.81 ps, peak 0.098
Neglected or uncertain effects:
  with X valleys: satellite peak 0.781, fall 2.41 ps
  L anisotropy: polar factor 0.816, fall 2.41 ps
  lattice at 400 K: fall 2.79 ps
  GL coupling 5e+08 eV/cm: out 210 fs, fall 3.70 ps
  GL coupling 1e+09 eV/cm: out 53 fs, fall 1.61 ps
  overlap factor at E0 0.825, at L bottom 0.865
  L nonparabolicity 0.5 1/eV: L DOS at E0 times 1.169
  broadening hbar*rate at E0: 12.1 meV
  density 1e16 cm-3 over Gamma effective DOS: 0.025
  extra polar phonons per mode (q < k/2): 0.068
\end{verbatim}
